# Static and adiabatic multiphonon capture rates, and the Condon denominator: verification in Python

```python
"""Multiphonon capture: static coupling versus adiabatic coupling.

Result under test: with g(q) = V(q)/Delta(q), Delta = U_i - U_j, the adiabatic
element <chi_j|[T,g]|chi_i> equals the static element <chi_j|V|chi_i> when the
two vibronic energies agree; a frozen denominator Delta0 (Condon) spoils this.

Units inside: energy in phonon quanta, q = Q/sqrt(hbar/omega), T = -(1/2)d2/dq2.
U_i = W + q^2/2, U_j = (q-d)^2/2, d = sqrt(2S), W = p quanta, V = lam*q.
n, m: vibrational numbers of initial and final state; S: Huang-Rhys factor.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigvalsh
from scipy.optimize import minimize_scalar
from scipy.special import ive


def oscillator(count, q, freq=1.0, shift=0.0):
    """Oscillator eigenfunctions 0..count-1 at real or complex q."""
    y = np.sqrt(freq) * (q - shift)
    f = np.zeros((count, len(q)), dtype=y.dtype)
    f[0] = (freq / np.pi) ** 0.25 * np.exp(-y**2 / 2)
    f[1] = np.sqrt(2) * y * f[0]
    for k in range(1, count - 1):
        f[k + 1] = (np.sqrt(2 / (k + 1)) * y * f[k]
                    - np.sqrt(k / (k + 1)) * f[k - 1])
    return f


def slope(f, k, freq=1.0):
    """Derivative of oscillator function k, from its neighbours."""
    lower = np.sqrt(k) * f[k - 1] if k > 0 else 0.0
    return np.sqrt(freq / 2) * (lower - np.sqrt(k + 1) * f[k + 1])


x = np.linspace(-25, 25, 2501)
h = x[1] - x[0]


def elements(V, W, n, m, d, wi=1.0, wj=1.0):
    """Operator form of <[T,g]> and <g> on a contour above the real axis,
    and <V> on the real axis."""
    q = x + 0.5j
    D = (Polynomial([W, 0, wi**2 / 2])
         - wj**2 / 2 * Polynomial([-d, 1])**2)
    V0, V1, V2 = V(q), V.deriv(1)(q), V.deriv(2)(q)
    D0, D1, D2 = D(q), D.deriv(1)(q), D.deriv(2)(q)
    g0 = V0 / D0
    g1 = V1 / D0 - V0 * D1 / D0**2
    g2 = (V2 / D0 - 2 * V1 * D1 / D0**2 - V0 * D2 / D0**2
          + 2 * V0 * D1**2 / D0**3)
    fi = oscillator(n + 2, q, wi)
    fj = oscillator(m + 2, q, wj, d)[m]
    adiabatic = h * np.sum(fj * (-0.5 * g2 * fi[n] - g1 * slope(fi, n, wi)))
    mixing = h * np.sum(fj * g0 * fi[n])
    ri = oscillator(n + 2, x, wi)[n]
    rj = oscillator(m + 2, x, wj, d)[m]
    return adiabatic, h * np.sum(rj * V(x) * ri), mixing


# Residual of the first-order adiabatic state in the full Hamiltonian
qs, ds, Ws = sp.symbols("q d W", real=True)
chi = sp.exp(-qs**2 / 2)
gs = qs / (Ws + qs**2 / 2 - (qs - ds)**2 / 2)
mixed = gs * chi
left = (qs * chi - sp.diff(mixed, qs, 2) / 2
        + ((qs - ds)**2 / 2 - Ws - sp.Rational(1, 2)) * mixed)
right = -sp.diff(mixed, qs, 2) / 2 + gs * sp.diff(chi, qs, 2) / 2
assert sp.simplify((left - right) / chi) == 0

# Identity on shell and off shell, unequal frequencies, nonlinear coupling
V_test = Polynomial([0.3, 1.0, 0.2])
wi, wj, n, m = 1.0, 1.2, 1, 6
W_on = wj * (m + 0.5) - wi * (n + 0.5)
ad_on, st_on, _ = elements(V_test, W_on, n, m, 2.0, wi, wj)
assert abs(ad_on - st_on) < 1e-8 and abs(st_on) > 1e-3
ad_off, st_off, g_off = elements(V_test, W_on + 0.4, n, m, 2.0, wi, wj)
assert abs(ad_off - st_off + 0.4 * g_off) < 1e-8
assert abs(ad_off - st_off) > 1e-5

# Promoting mode b (0 -> 1) with accepting mode a (0 -> 5), W = 6 quanta
ad_a, overlap_a, inv_gap = elements(Polynomial([1.0]), 6.0, 0, 5, 2.0)
fb = oscillator(4, x)
qb = h * np.sum(fb[1] * x * fb[0])
kin_b = -h * np.sum(fb[1] * slope(fb, 0))
assert abs(qb * ad_a + kin_b * inv_gap - qb * overlap_a) < 1e-8

# Worked example: rough inputs in the regime of a deep acceptor in GaN
S, p = 10.0, 25
phonon_eV = 0.040
coupling = 0.05          # eV/(amu^1/2 Angstrom)
cell_nm3 = 1.1
mass_h, eps_r = 1.0, 10.0
hbar, eV = const.hbar, const.e
kB_eV = const.k / eV
length = np.sqrt(hbar**2 / (phonon_eV * eV) / const.atomic_mass) / 1e-10
lam = coupling * length / phonon_eV
d = np.sqrt(2 * S)
q_cross = (S - p) / d
gap_vert = p - S
omega = phonon_eV * eV / hbar

# Matrix elements from the definition, on the real grid
NI, NJ = 46, 90
fi = oscillator(NI + 1, x)
fj = oscillator(NJ, x, 1.0, d)
dfi = np.array([slope(fi, k) for k in range(NI)])
fi = fi[:NI]
O = h * fj @ fi.T
Q = h * (fj * x) @ fi.T
P = h * fj @ dfi.T


def weights(T):
    b = phonon_eV / (kB_eV * T)
    return np.exp(-b * np.arange(NI)) * (1 - np.exp(-b))


def shell_sum(M, quanta, T, top=40):
    k = np.arange(top)
    return np.sum(weights(T)[:top] * M[k + quanta, k]**2)


def line_strength(quanta, T):
    N = 1 / np.expm1(phonon_eV / (kB_eV * T))
    z = 2 * S * np.sqrt(N * (N + 1))
    return (np.exp(z - S * (2 * N + 1)) * ((N + 1) / N)**(quanta / 2)
            * ive(quanta, z))


for T in (200, 300, 400):
    assert np.isclose(shell_sum(O, p, T), line_strength(p, T), rtol=1e-6)
    assert np.isclose(shell_sum(Q, p, T),
                      q_cross**2 * line_strength(p, T), rtol=1e-6)
assert np.isclose(abs(P[p, 0] / Q[p, 0]), 1.0, rtol=1e-7)

# Full adiabatic rate sum, each element from its operator form
w300 = weights(300)
adiabatic_sum = sum(
    w300[k] * abs(elements(Polynomial([0, 1.0]), p, k, k + p, d)[0])**2
    for k in range(21))
static_sum = shell_sum(Q, p, 300)
assert np.isclose(adiabatic_sum, static_sum, rtol=1e-6)

# Promoting mode at 300 K: explicit two-mode sums
Bq = h * (fi * x) @ fi.T
Bp = h * fi @ dfi.T
prom_static = prom_kinetic = 0.0
ka = np.arange(36)
for nb in range(25):
    for mb in range(max(0, nb - 3), nb + 4):
        part = w300[nb] * np.sum(w300[ka] * O[ka + nb + p - mb, ka]**2)
        prom_static += part * Bq[mb, nb]**2
        prom_kinetic += part * Bp[mb, nb]**2
N300 = 1 / np.expm1(phonon_eV / (kB_eV * 300))
prom_formula = 0.5 * ((N300 + 1) * line_strength(p - 1, 300)
                      + N300 * line_strength(p + 1, 300))
assert np.isclose(prom_static, prom_formula, rtol=1e-6)
assert np.isclose(prom_kinetic, prom_static, rtol=1e-6)

# Condon ratio for the displaced mode, and a case where it overestimates
ratio_vert = shell_sum(P, p, 300) / gap_vert**2 / static_sum
ratio_zpl = shell_sum(P, p, 300) / p**2 / static_sum
assert ratio_zpl < ratio_vert < 0.01
p_near = 11
ratio_near = (shell_sum(P, p_near, 300) / (p_near - S)**2
              / shell_sum(Q, p_near, 300))
assert ratio_near > 1


def smallest_gap(strength, size=120):
    """Smallest splitting of the pair (i,0),(j,p) in the full Hamiltonian."""
    k = np.arange(size)
    qm = np.diag(np.sqrt(k[1:] / 2), 1)
    qm = qm + qm.T
    Hi, Hj = np.diag(k + 0.5), np.diag(k + 0.5 + S) - d * qm

    def gap(shift):
        H = np.block([[Hi + (p + shift) * np.eye(size), strength * qm],
                      [strength * qm, Hj]])
        e = eigvalsh(H, subset_by_index=[p, p + 1])
        return e[1] - e[0]
    res = minimize_scalar(gap, bounds=(-0.7, 0.7), method="bounded",
                          options={"xatol": 1e-8})
    assert abs(res.x) < 0.65
    return res.fun


weak = 0.01
half_gap = smallest_gap(weak) / 2
M_static = weak * abs(Q[p, 0])
M_condon = weak * abs(P[p, 0]) / gap_vert
assert abs(half_gap / M_static - 1) < 0.01
assert half_gap / M_condon > 10
order_factor = (smallest_gap(lam) / 2 / (lam * abs(Q[p, 0])))**2


def smeared(freq_j, sigma=0.5):
    """Static rate sum with Gaussian lines; final mode frequency freq_j."""
    f = oscillator(NJ, x, freq_j, d)
    M = h * (f * x) @ fi.T
    E = p + np.arange(NI)[None, :] - freq_j * np.arange(NJ)[:, None]
    line = np.exp(-E**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
    return np.sum(w300[None, :] * M**2 * line)


broad_factor = smeared(1.0) / static_sum
soft_factor = smeared(0.9) / smeared(1.0)


# Coulomb enhancement of the hole density at an attractive centre
def sommerfeld(eta):
    return 2 * np.pi * eta / (-np.expm1(-2 * np.pi * eta))


r0, r1, eta = 1e-6, 500.0, 1.0
sol = solve_ivp(lambda r, u: [u[1], -(1 + 2 * eta / r) * u[0]], (r0, r1),
                [r0 * (1 - eta * r0), 1 - 2 * eta * r0],
                method="DOP853", rtol=1e-10, atol=1e-12)
k_loc = np.sqrt(1 + 2 * eta / r1)
u_end, du_end = sol.y[:, -1]
assert np.isclose(1 / (k_loc * u_end**2 + du_end**2 / k_loc),
                  sommerfeld(eta), rtol=1e-3)
rydberg = const.value("Rydberg constant times hc in eV") * mass_h / eps_r**2
red = rydberg / (kB_eV * 300)
coulomb = quad(lambda t: 4 / np.sqrt(np.pi) * t**2 * np.exp(-t**2)
               * sommerfeld(np.sqrt(red) / t), 1e-9, 8)[0]

scale = 2 * np.pi * omega * lam**2
to_C = cell_nm3 * 1e-21
print("INPUTS (rough)")
print(f"phonon energy            {phonon_eV*1e3:.1f} meV")
print(f"Huang-Rhys factor S      {S:.1f}")
print(f"phonons emitted p        {p}")
print(f"zero-phonon gap W        {p*phonon_eV:.3f} eV")
print(f"coupling                 {coupling:.3f} eV/(amu^1/2 A)")
print(f"cell volume              {cell_nm3:.2f} nm^3")
print(f"hole mass, permittivity  {mass_h:.1f} m_e, {eps_r:.1f}")
print("GEOMETRY")
print(f"sqrt(hbar/omega)         {length:.4f} amu^1/2 A")
print(f"displacement D           {d*length:.3f} amu^1/2 A")
print(f"crossing Q_x             {q_cross*length:.3f} amu^1/2 A")
print(f"vertical gap at Q=0      {gap_vert*phonon_eV:.3f} eV")
print(f"barrier to crossing      {q_cross**2/2*phonon_eV*1e3:.1f} meV")
print(f"|V| at crossing          {abs(lam*q_cross)*phonon_eV*1e3:.1f} meV")
print("RESONANT PAIR n=0, m=p, COUPLING CUT TO lam=0.01")
print(f"exact half splitting     {half_gap*phonon_eV*1e6:.4f} ueV")
print(f"static element           {M_static*phonon_eV*1e6:.4f} ueV")
print(f"Condon element (vert.)   {M_condon*phonon_eV*1e6:.4f} ueV")
print("RATES, DISPLACED MODE")
for T in (200, 300, 400):
    r_s = scale * shell_sum(Q, p, T)
    r_c = scale * shell_sum(P, p, T) / gap_vert**2
    print(f"{T} K F(p)               {line_strength(p, T):.4e}")
    print(f"{T} K static rate        {r_s:.4e} 1/s")
    print(f"{T} K Condon rate vert.  {r_c:.4e} 1/s")
    print(f"{T} K static capture C   {r_s*to_C:.4e} cm^3/s")
print(f"300 K phonon number N    {N300:.4f}")
print(f"300 K full adiabatic     {scale*adiabatic_sum:.4e} 1/s")
print(f"300 K Condon rate W      {scale*static_sum*ratio_zpl:.4e} 1/s")
print(f"300 K static/Condon vert {1/ratio_vert:.1f}")
print(f"300 K static/Condon W    {1/ratio_zpl:.1f}")
print(f"0 K static/Condon vert   {(gap_vert*Q[p,0]/P[p,0])**2:.1f}")
print(f"0 K static/Condon W      {(p*Q[p,0]/P[p,0])**2:.1f}")
print("PROMOTING MODE, SAME COUPLING, 300 K")
print(f"static rate              {scale*prom_static:.4e} 1/s")
print(f"Condon rate vert.        "
      f"{scale*prom_kinetic/gap_vert**2:.4e} 1/s")
print(f"static/Condon vert       "
      f"{prom_static*gap_vert**2/prom_kinetic:.1f}")
print("CONDON TOO LARGE: p=11, S=10, 300 K")
print(f"Condon/static vert       {ratio_near:.2f}")
print("NEGLECTED EFFECTS (rate factors; Coulomb: density at centre)")
print(f"higher orders in V, n=0  {order_factor:.3f}")
print(f"Gaussian lines of 20 meV {broad_factor:.3f}")
print(f"final mode 10 % softer   {soft_factor:.3f}")
print(f"Coulomb attraction 300 K {coulomb:.2f}")
print("tests ok")
```

Output:

```
INPUTS (rough)
phonon energy            40.0 meV
Huang-Rhys factor S      10.0
phonons emitted p        25
zero-phonon gap W        1.000 eV
coupling                 0.050 eV/(amu^1/2 A)
cell volume              1.10 nm^3
hole mass, permittivity  1.0 m_e, 10.0
GEOMETRY
sqrt(hbar/omega)         0.3233 amu^1/2 A
displacement D           1.446 amu^1/2 A
crossing Q_x             -1.084 amu^1/2 A
vertical gap at Q=0      0.600 eV
barrier to crossing      225.0 meV
|V| at crossing          54.2 meV
RESONANT PAIR n=0, m=p, COUPLING CUT TO lam=0.01
exact half splitting     7.2579 ueV
static element           7.2584 ueV
Condon element (vert.)   0.4839 ueV
RATES, DISPLACED MODE
200 K F(p)               6.9624e-05
200 K static rate        4.8836e+10 1/s
200 K Condon rate vert.  1.8374e+08 1/s
200 K static capture C   5.3720e-11 cm^3/s
300 K F(p)               1.8913e-04
300 K static rate        1.3266e+11 1/s
300 K Condon rate vert.  3.9736e+08 1/s
300 K static capture C   1.4593e-10 cm^3/s
400 K F(p)               4.4392e-04
400 K static rate        3.1138e+11 1/s
400 K Condon rate vert.  7.4120e+08 1/s
400 K static capture C   3.4251e-10 cm^3/s
300 K phonon number N    0.2704
300 K full adiabatic     1.3266e+11 1/s
300 K Condon rate W      1.4305e+08 1/s
300 K static/Condon vert 333.9
300 K static/Condon W    927.4
0 K static/Condon vert   225.0
0 K static/Condon W      625.0
PROMOTING MODE, SAME COUPLING, 300 K
static rate              1.6228e+10 1/s
Condon rate vert.        7.2125e+07 1/s
static/Condon vert       225.0
CONDON TOO LARGE: p=11, S=10, 300 K
Condon/static vert       8.46
NEGLECTED EFFECTS (rate factors; Coulomb: density at centre)
higher orders in V, n=0  0.772
Gaussian lines of 20 meV 1.051
final mode 10 % softer   0.007
Coulomb attraction 300 K 16.27
tests ok
```
